# The Mott–Gurney Law Derived With and Without Diffusion: a numerical check

```python
"""Mott-Gurney law: J = 9 eps mu V^2 / (8 L^3).
J: current density, eps: permittivity, mu: mobility, V: voltage, L: thickness.
One carrier type, no traps or doping, no diffusion, ample supply at x = 0.
Independent numerical solutions test the law and size what it neglects.
Inputs are in SI units; energies are in eV (numerically volts).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq, minimize_scalar

q, kB, hbar, m_e = const.e, const.k, const.hbar, const.m_e


def mott_gurney(V, L, mu, eps):
    return 9 * eps * mu * V**2 / (8 * L**3)


def drift_solution(V, L, mu, eps, contact, gamma=0.0, fixed=0.0):
    """Shoot for J; return J, exit field and transit time.
    contact: carrier density at x=0; fixed: signed density of fixed charge;
    gamma: mobility is mu*exp(gamma*sqrt(E))."""
    scale = eps * mu * V**2 / L**3

    def integrate(J):
        def rhs(x, y):
            E = abs(y[0])
            mobility = mu * np.exp(gamma * np.sqrt(E))
            return [(J / (mobility * E) + q * fixed) / eps,
                    E, 1 / (mobility * E)]
        start = [J / (q * contact * mu), 0.0, 0.0]
        atol = 1e-11 * np.array([V / L, V, L**2 / (mu * V)])
        sol = solve_ivp(rhs, (0, L), start, method="DOP853",
                        rtol=1e-8, atol=atol)
        assert sol.success
        return sol.y[:, -1]

    s = brentq(lambda z: integrate(z * scale)[1] / V - 1,
               0.05, 20, xtol=1e-10)
    end = integrate(s * scale)
    return s * scale, end[0], end[2]


# Scaled drift-diffusion: length in L, voltage in kT/q,
# current in eps*mu*(kT/q)^2/L^3. Both contacts have equal carrier density.
base_mesh = (1 - np.cos(np.pi * np.linspace(0, 1, 401))) / 2


def equilibrium(contact_scaled):
    k = brentq(lambda z: 2 * z**2 / np.cos(z / 2)**2 - contact_scaled,
               0.1, np.pi - 1e-7)
    angle = k * (base_mesh - 0.5)
    y = np.array([2 * k * np.tan(angle), 2 * k**2 / np.cos(angle)**2,
                  -2 * np.log(np.cos(angle) / np.cos(k / 2))])
    # Linear response: resistance is the integral of 1/(density*mobility).
    resistance = quad(lambda u: np.cos(k * (u - 0.5))**2 / (2 * k**2), 0, 1)[0]
    return y, 1 / resistance


def advance(y, j, v_old, v_new, contact_scaled, depth=0):
    """Continue a drift-diffusion solution to a new voltage."""
    def rhs(u, s, p):
        return np.vstack([s[1], s[0] * s[1] - p[0], s[0]])

    def boundary(a, b, p):
        return np.array([a[1] - contact_scaled, b[1] - contact_scaled,
                         a[2], b[2] - v_new])

    guess = y.copy()
    guess[2] += (v_new - v_old) * base_mesh
    sol = solve_bvp(rhs, boundary, base_mesh, guess, p=[j],
                    tol=1e-4, max_nodes=20000)
    if sol.success and np.all(sol.y[1] > 0):
        return sol.sol(base_mesh), sol.p[0], sol
    assert depth < 8, "drift-diffusion continuation failed"
    middle = (v_old + v_new) / 2
    y, j, _ = advance(y, j, v_old, middle, contact_scaled, depth + 1)
    return advance(y, j, middle, v_new, contact_scaled, depth + 1)


# Polymer diode: rough typical values.
L, V, eps_r, mu, T = 200e-9, 5.0, 3.0, 1e-4 * 1e-4, 300.0
contact_density = 1e25
gamma = 5e-4 * 0.1
fixed_density = 1e21
built_in, activation, breakdown = 0.1, 0.1, 2e8
eps = eps_r * const.epsilon_0
J_mg = mott_gurney(V, L, mu, eps)

# The law against direct integration, with every parameter varied.
worst = 0.0
for voltage, length, mobility, permittivity in [
        (V, L, mu, eps), (2.0, L, mu, eps), (V, 2 * L, mu, eps),
        (V, L, 7 * mu, eps), (V, L, mu, 2 * eps)]:
    J_num = drift_solution(voltage, length, mobility, permittivity, 1e26)[0]
    J_law = mott_gurney(voltage, length, mobility, permittivity)
    worst = max(worst, abs(J_num / J_law - 1))
assert worst < 1e-4

J_ideal, exit_field, transit = drift_solution(V, L, mu, eps, 1e26)
assert abs(exit_field / (1.5 * V / L) - 1) < 1e-4
# Finite contact density leaves a small nonzero entrance field.
assert abs(transit / (4 * L**2 / (3 * mu * V)) - 1) < 2e-3
stored_charge = 1.5 * eps * V / L
transit_law = 4 * L**2 / (3 * mu * V)
assert abs(stored_charge / transit_law / J_ideal - 1) < 1e-4

# A weak contact has a finite entrance field and a smaller current.
weak_densities = [1e22, 1e23, 1e24]
weak_ratios = []
for density in weak_densities:
    J_weak = drift_solution(V, L, mu, eps, density)[0]
    E0 = J_weak / (q * density * mu)
    V_closed = eps * mu / (3 * J_weak) * (
        (E0**2 + 2 * J_weak * L / (eps * mu))**1.5 - E0**3)
    assert abs(V_closed / V - 1) < 1e-5
    weak_ratios.append(J_weak / J_mg)
assert weak_ratios[0] < weak_ratios[1] < weak_ratios[2] < 1

# Diffusion: test the low-voltage limit, then follow the approach to the law.
V_T = kB * T / q
N_scaled = q * contact_density * L**2 / (eps * V_T)
y, conductance = equilibrium(N_scaled)
v_example = V / V_T
v_high = 800.0
small_v = 0.05
y, j, _ = advance(y, conductance * small_v, 0.0, small_v, N_scaled)
assert abs(j / (conductance * small_v) - 1) < 0.01
v_old = small_v
diffusion_ratios = {}
path = [0.5, 2, 4, 7, 11, 16, 23, 32, 45, 63, 88, 120, 155,
        v_example, 250, 330, 430, 560, 680, v_high]
for v in path:
    y, j, solution = advance(y, j, v_old, v, N_scaled)
    diffusion_ratios[v] = j / (9 * v**2 / 8)
    if v == v_example:
        dense = np.linspace(0, 1, 20001)
        virtual_position = np.interp(0, solution.sol(dense)[0], dense) * L
    v_old = v
excess = diffusion_ratios[v_example] - 1
excess_high = diffusion_ratios[v_high] - 1
assert 0 < excess_high < 0.15
assert excess_high < 0.5 * excess
assert 0 < virtual_position < 0.1 * L

# Other neglected effects in the polymer example.
supply_ratio = drift_solution(V, L, mu, eps, contact_density)[0] / J_mg
field_ratio = drift_solution(V, L, mu, eps, 1e26, gamma=gamma)[0] / J_mg
doping_ratio = drift_solution(V, L, mu, eps, 1e26,
                              fixed=-fixed_density)[0] / J_mg
trap_ratio = drift_solution(V, L, mu, eps, 1e26,
                            fixed=fixed_density)[0] / J_mg
assert field_ratio > 1 and doping_ratio > 1 and trap_ratio < 1
built_in_ratio = mott_gurney(V - built_in, L, mu, eps) / J_mg
warming_ratio = np.exp(activation * q / kB * (1 / T - 1 / (T + 10)))

# Interconnect dielectric: rough oxide-like values and a copper contact.
L_i, V_i, mu_i, T_i, barrier, mass_ratio = 20e-9, 1.0, 20e-4, 378.0, 3.0, 0.5
J_i = mott_gurney(V_i, L_i, mu_i, eps)
field_i = V_i / L_i
richardson = 4 * np.pi * q * m_e * kB**2 / const.h**3
lowering = np.sqrt(q * field_i / (4 * np.pi * eps))
image = minimize_scalar(
    lambda nm: q / (16 * np.pi * eps * nm * 1e-9) + field_i * nm * 1e-9,
    bounds=(0.05, 20), method="bounded", options={"xatol": 1e-9})
assert abs(image.fun / lowering - 1) < 1e-6
# Emission formula against the Fermi-Dirac flux over a test barrier.
z = 0.5 * q / (kB * T_i)
flux_integral = quad(lambda s: np.log1p(np.exp(-s)), z, z + 45,
                     epsabs=0, epsrel=1e-9)[0]
flux = q * m_e * (kB * T_i)**2 / (2 * np.pi**2 * hbar**3) * flux_integral
assert abs(flux / (richardson * T_i**2 * np.exp(-z)) - 1) < 1e-5
log_thermionic = (np.log10(richardson * T_i**2 / 1e4)
                  - (barrier - lowering) * q / (kB * T_i) / np.log(10))
action = quad(lambda u: np.sqrt(2 * mass_ratio * m_e * q
                                * (barrier - V_i * u)), 0, 1)[0]
log_transmission = -2 * L_i * action / hbar / np.log(10)
barrier_needed = kB * T_i / q * np.log(richardson * T_i**2 / J_i)
assert log_thermionic < np.log10(J_i / 1e4)

print("POLYMER DIODE (rough typical inputs)")
print(f"Thickness: {L*1e9:.0f} nm")
print(f"Voltage: {V:.1f} V")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Mobility: {mu*1e4:.1e} cm2/Vs")
print(f"Temperature: {T:.0f} K")
print(f"Contact carrier density: {contact_density/1e6:.1e} cm^-3")
print(f"Mott-Gurney current density: {J_mg/10:.2f} mA/cm2")
print(f"Shooting current density: {J_ideal/10:.2f} mA/cm2")
print(f"Largest relative deviation from law (finite supply): {worst:.1e}")
print(f"Mean field: {V/L/1e8:.3f} MV/cm")
print(f"Exit field: {1.5*V/L/1e8:.3f} MV/cm")
print(f"Mean carrier density: {stored_charge/(q*L)/1e6:.3e} cm^-3")
print(f"Exit carrier density: {0.75*eps*V/(q*L**2)/1e6:.3e} cm^-3")
print(f"Stored charge: {stored_charge*100:.4f} uC/cm2")
print(f"Transit time: {transit_law*1e6:.3f} us")
for density, ratio in zip(weak_densities, weak_ratios):
    print(f"J/J_MG, contact {density/1e6:.0e} cm^-3: {ratio:.5f}")
print("NEGLECTED EFFECTS, each taken alone")
print(f"Thermal voltage: {V_T*1e3:.2f} mV")
print(f"V/(kT/q): {v_example:.1f}")
print(f"J/J_MG with diffusion: {diffusion_ratios[v_example]:.3f}")
print(f"Virtual electrode position: {virtual_position*1e9:.2f} nm")
print(f"High-voltage test V/(kT/q): {v_high:.0f}")
print(f"J/J_MG with diffusion there: {diffusion_ratios[v_high]:.3f}")
print(f"J/J_MG, finite supply, no diffusion: {supply_ratio:.6f}")
print(f"Field coefficient of mobility: {gamma*10:.1e} (cm/V)^0.5")
print(f"J/J_MG with field-dependent mobility: {field_ratio:.3f}")
print(f"Doping or filled-trap density: {fixed_density/1e6:.1e} cm^-3")
print(f"J/J_MG with background doping: {doping_ratio:.3f}")
print(f"J/J_MG with filled deep traps: {trap_ratio:.3f}")
print(f"J/J_MG with {built_in:.1f} V opposing built-in: {built_in_ratio:.3f}")
print(f"Mobility activation energy: {activation:.2f} eV")
print(f"Current factor for 10 K warming: {warming_ratio:.3f}")
print(f"Rough breakdown field: {breakdown/1e8:.1f} MV/cm")
print(f"Drift-only exit field/breakdown field: {1.5*V/L/breakdown:.3f}")
print("INTERCONNECT DIELECTRIC (rough inputs)")
print(f"Thickness: {L_i*1e9:.0f} nm; voltage: {V_i:.1f} V")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Mobility: {mu_i*1e4:.0f} cm2/Vs; temperature: {T_i:.0f} K")
print(f"Injection barrier: {barrier:.1f} eV")
print(f"Tunnelling mass/electron mass: {mass_ratio:.2f}")
print(f"Mean field: {field_i/1e8:.2f} MV/cm")
print(f"Drift-only ceiling: {J_i/1e4:.3e} A/cm2")
print(f"Mean-field drift speed: {mu_i*field_i*100:.1e} cm/s")
print(f"Image-force barrier lowering: {lowering:.3f} eV")
print(f"log10 thermionic J in A/cm2: {log_thermionic:.1f}")
print(f"log10 WKB transmission at Fermi level: {log_transmission:.1f}")
print(f"Barrier whose emission equals ceiling: {barrier_needed:.3f} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
POLYMER DIODE (rough typical inputs)
Thickness: 200 nm
Voltage: 5.0 V
Relative permittivity: 3.0
Mobility: 1.0e-04 cm2/Vs
Temperature: 300 K
Contact carrier density: 1.0e+19 cm^-3
Mott-Gurney current density: 93.38 mA/cm2
Shooting current density: 93.38 mA/cm2
Largest relative deviation from law (finite supply): 2.9e-07
Mean field: 0.250 MV/cm
Exit field: 0.375 MV/cm
Mean carrier density: 3.109e+16 cm^-3
Exit carrier density: 1.554e+16 cm^-3
Stored charge: 0.0996 uC/cm2
Transit time: 1.067 us
J/J_MG, contact 1e+16 cm^-3: 0.34031
J/J_MG, contact 1e+17 cm^-3: 0.94101
J/J_MG, contact 1e+18 cm^-3: 0.99928
NEGLECTED EFFECTS, each taken alone
Thermal voltage: 25.85 mV
V/(kT/q): 193.4
J/J_MG with diffusion: 1.257
Virtual electrode position: 7.92 nm
High-voltage test V/(kT/q): 800
J/J_MG with diffusion there: 1.081
J/J_MG, finite supply, no diffusion: 0.999993
Field coefficient of mobility: 5.0e-04 (cm/V)^0.5
J/J_MG with field-dependent mobility: 1.234
Doping or filled-trap density: 1.0e+15 cm^-3
J/J_MG with background doping: 1.032
J/J_MG with filled deep traps: 0.968
J/J_MG with 0.1 V opposing built-in: 0.960
Mobility activation energy: 0.10 eV
Current factor for 10 K warming: 1.133
Rough breakdown field: 2.0 MV/cm
Drift-only exit field/breakdown field: 0.188
INTERCONNECT DIELECTRIC (rough inputs)
Thickness: 20 nm; voltage: 1.0 V
Relative permittivity: 3.0
Mobility: 20 cm2/Vs; temperature: 378 K
Injection barrier: 3.0 eV
Tunnelling mass/electron mass: 0.50
Mean field: 0.50 MV/cm
Drift-only ceiling: 7.471e+05 A/cm2
Mean-field drift speed: 1.0e+07 cm/s
Image-force barrier lowering: 0.155 eV
log10 thermionic J in A/cm2: -30.7
log10 WKB transmission at Fermi level: -99.3
Barrier whose emission equals ceiling: 0.102 eV
ALL CHECKS PASSED
```
